# The Cooling Limit of One Spin-Resolved Electronic Channel, part 2

A reservoir L, with temperature $T$ and chemical potential $\mu$, is cooled by exchanging electrons with a reservoir R, with temperature $T_R\ge T$ and chemical potential $\mu_R$. The two are joined by a constriction with one channel carrying one spin state. The question is how much heat can be drawn from L. Scattering is elastic and independent of time, and the electrons do not interact, apart from a possible static mean field.

The algebra is in atomic units, $\hbar=e=m_e=1$, but $h=2\pi$ is kept in most formulas so that they hold in any units. Boltzmann's constant is $k$, and $q$ is the wave number along the channel. An electron of energy $E$ leaving L removes the heat $\varepsilon=E-\mu$. With $E_L$ and $N_L$ the energy and electron number of L, the heat current drawn from L is

$$
J=-\frac{d}{dt}\left(E_L-\mu N_L\right). \tag{2}
$$

Positive $J$ means cooling. It counts only heat carried by the channel; charge returned to L exactly at $\mu$ brings no heat, but any heat brought in by a real return wire must be subtracted separately.

With transmission probability $\tau$ and occupations $f_L$ and $f_R$,

$$
J=\frac1h\int_{-\infty}^{\infty}\varepsilon\,\tau(\varepsilon)\,[f_L(\varepsilon)-f_R(\varepsilon)]\,d\varepsilon . \tag{5}
$$

The dimensionless variables are

$$
x=\frac{\varepsilon}{kT},\qquad v=\frac{\mu-\mu_R}{kT},\qquad r=\frac{T_R}{T}\ge1,\qquad f(y)=\frac1{e^y+1}, \tag{6}
$$

and they give

$$
J=\frac{(kT)^2}{h}\,j,\qquad
j=\int_{-\infty}^{\infty}x\,\tau(x)\left[f(x)-f\!\left(\frac{x+v}{r}\right)\right]dx . \tag{7}
$$

For every transmission function, the heat current obeys the bound

$$
J<\frac{\pi^2k^2T^2}{12h}. \tag{15}
$$

The step filter has $\tau=1$ for $x>0$ and $\tau=0$ for $x<0$. For $v>0$ it gives

$$
j=\frac{\pi^2}{12}+r^2\,\mathrm{Li}_2\!\left(-e^{-v/r}\right), \tag{16}
$$

where $\mathrm{Li}_2(z)=\sum_{n\ge1}z^n/n^2$. It approaches the bound as $v\to\infty$ at fixed $r$.

### The work spent on cooling

Take equal temperatures, $r=1$, and the step filter. The particle current is $I=(kT/h)\,i$, with

$$
i=\int_0^\infty[f(x)-f(x+v)]\,dx=\ln2-\ln(1+e^{-v}). \tag{19}
$$

This follows because $-\ln(1+e^{-x-a})$ has the derivative $f(x+a)$. The voltage source must raise each electron from $\mu_R$ back to $\mu$, so it supplies the power $P=(\mu-\mu_R)I$. The coefficient of performance is the heat drawn divided by the work supplied:

$$
\frac JP=\frac{j}{v\,i}
=\frac{\pi^2/12+\mathrm{Li}_2(-e^{-v})}{v\,[\ln2-\ln(1+e^{-v})]} . \tag{20}
$$

| $v$ | $J$ / bound | $J/P$ |
|---:|---:|---:|
| 1 | 0.588 | 1.274 |
| 2 | 0.841 | 0.611 |
| 5 | 0.992 | 0.238 |
| 10 | 0.9999 | 0.119 |

For large $v$, equation (20) tends to $\pi^2/(12v\ln2)$. The heat per electron has saturated while the work per electron still grows. From $v=5$ to $v=10$ the cooling rises by less than one percent of the bound, but the coefficient of performance is halved.

For small $v$, the occupation difference is $-v f'(x)$ to leading order. Then $j\simeq v\int_0^\infty x(-f')dx=v\int_0^\infty f\,dx=v\ln2$, and $i\simeq v/2$. The coefficient of performance grows as $2\ln2/v$, while the cooling itself vanishes.

### A band edge as the filter

A chain of sites offers a route to the same heat current that does not start from equation (5). Let neighbouring sites be coupled by a hopping amplitude $-1$, with $\hbar=1$. A long uniform chain has energies $E=-2\cos q$. Place $\mu$ at the band bottom, $E=-2$. There are no states below $\mu$, and a uniform chain does not reflect electrons inside its band. The band edge is then the step filter.

I take two half chains of 500 sites each. The left half starts in equilibrium at $kT=0.2$, and the right half starts empty. At time zero they are joined by a bond of the same strength. Diagonalizing the full hopping matrix gives the evolution of all one-particle correlations. From these follows $K=E_L-\mu N_L$, with half of the joining bond's energy assigned to the left side. In a steady state the bond energy is constant, so this assignment does not affect the rate of loss.

The mean rate is $[K(80)-K(230)]/150$. The greatest group velocity is 2, so a signal from an outer end needs a time of 250 to reach the junction, and the finite length has not yet disturbed the current. Multiplying the rate by $h/(kT)^2=2\pi/0.04$ gives $j=0.8225$, close to $\pi^2/12$. The last digits depend on the slow transient after joining: with the bond energy left out and the time windows 60 to 140 and 100 to 210, the results are 0.8217 and 0.8221, lower by up to 0.0008.

With the right half initially at $r=1.5$ and $v=2$, the same calculation gives $j=0.2645$. Equation (16) gives the same number. The factor $1/h$ and the effect of backflow thus emerge from the evolution of the closed chain.

### A constriction with a smooth barrier

A real constriction does not switch abruptly from reflection to transmission. Near its narrowest point, model the barrier along the coordinate $s$ by

$$
V(s)=U\left(1-\frac{s^2}{\ell^2}\right),\qquad
\frac{m\omega^2}{2}=\frac{U}{\ell^2},\qquad
\hbar\omega=\frac{\hbar}{\ell}\sqrt{\frac{2U}{m}} . \tag{21}
$$

Here $U$ is the barrier height, $\ell$ its half-length and $m$ the effective mass. For an unbounded parabola the transmission can be found in closed form.

Measure energy from the barrier top in units of $\hbar\omega$, and call it $\eta=(E-U)/\hbar\omega$. With scaled position $Q$ and momentum $\Pi$ obeying $[Q,\Pi]=i$, the Hamiltonian is $H=(\Pi^2-Q^2)/2$. Define

$$
a=\frac{\Pi+Q}{\sqrt2},\qquad b=\frac{\Pi-Q}{\sqrt2},\qquad [a,b]=i,\qquad H=\frac{ab+ba}{2}. \tag{22}
$$

The equations of motion $\dot Q=\Pi$ and $\dot\Pi=Q$ give $\dot a=a$ and $\dot b=-b$. At early times $|b|$ is large and $Q\simeq-b/\sqrt2$, so an electron coming from the left has $b>0$. At late times $|a|$ is large and $Q\simeq a/\sqrt2$. Transmission to the right then means $a>0$, and reflection means $a<0$.

In the representation where $b$ is a number, $a=i\,d/db$. The eigenvalue equation is $i(b\,d/db+1/2)\phi=\eta\phi$. For an electron incident from the left, its solution is $\phi=b^{-1/2-i\eta}$ for $b>0$ and zero for $b<0$. An eigenstate of $a$ is proportional to $e^{-iab}$ in this representation, so the amplitude for a given $a$ is proportional to

$$
\int_0^\infty e^{iab}\,b^{-1/2-i\eta}\,db . \tag{23}
$$

Rotate the path to $b=iy/|a|$ for $a>0$ and to $b=-iy/|a|$ for $a<0$, with $y>0$. The exponential becomes $e^{-y}$ in both cases, and the arc at infinity gives nothing. The two integrals differ only by the factors

$$
(\pm i)^{1/2-i\eta}=e^{\pm i\pi/4}\,e^{\pm\pi\eta/2}.
$$

The squared magnitudes are in the ratio $e^{\pi\eta}:e^{-\pi\eta}$. Normalizing the sum of transmitted and reflected probabilities to one gives

$$
\tau(E)=\frac1{1+e^{-2\pi\eta}}
=\frac1{1+e^{-(E-U)/\delta}},\qquad \delta=\frac{\hbar\omega}{2\pi}. \tag{24}
$$

The filter is a rounded step of width $\delta$. It works well when $\delta\ll kT$.

### Numbers for a gallium arsenide constriction

Consider a gated constriction in a GaAs electron gas, with L a small metal island at 0.3 K. The inputs are rough typical values, except for the barrier length discussed below: $m=0.067m_e$, $|g|=0.44$, an in-plane field of 8 T, $U=0.002$ eV, $\ell=1000$ nm and a bias of 0.00025 V. The conductor R is also at 0.3 K.

The thermal energy is $kT=2.585\times10^{-5}$ eV. The bound is

$$
J_{\max}=\frac{0.8225\,(2.585\times10^{-5}\ \mathrm{eV})^2}{h}
=21.3\ \mathrm{fW}=1.33\times10^5\ \mathrm{eV/s}.
$$

The scaled bias is $v=2.5\times10^{-4}/(2.585\times10^{-5})=9.67$. For a sharp filter the table puts the loss due to finite bias below one percent, because the cooling rises with $v$ and has already reached 0.992 of the bound at $v=5$.

Equation (21) gives $\hbar\omega=6.74\times10^{-5}$ eV. Hence $\delta=1.07\times10^{-5}$ eV, or $0.415kT$, which is not a sharp step. The actual model barrier ends at $s=\pm\ell$, where it meets flat leads. Numerical integration of its Schrödinger equation, at energies from $U-3\delta$ to $U+3\delta$ in steps of $\delta$, gives transmissions within 0.0055 of equation (24); between these energies the difference reaches about 0.0064.

Integrating equation (5) numerically with this rounded step, and with the barrier top at $\mu$, gives 17.6 fW. Raising the barrier top by $0.275kT$ gives the largest value at this bias, 18.0 fW, or 0.847 of the bound. With the transmission of the finite barrier in place of equation (24), the best shift is $0.272kT$ and the fraction is 0.846. Nearly all of the missing 15 percent is due to the rounded step: electrons below $\mu$ leak out and warm the island, while some hot electrons are reflected.

The upward shift can be understood from equation (7). At equal temperatures the occupation difference is

$$
D(x)=f(x)-f(x+v)=\frac{\sinh(v/2)}{\cosh(x+v/2)+\cosh(v/2)}. \tag{25}
$$

This follows from $f(y)=[1-\tanh(y/2)]/2$ and the addition formulas for hyperbolic functions. It is symmetric about $x=-v/2$ and falls away from that point. Let the barrier top lie at $x=\theta$, so that $\tau=\tau(x-\theta)$. The derivative $\tau'$ is positive and even for the rounded step. Thus

$$
\left.\frac{dj}{d\theta}\right|_{\theta=0}
=-\int_{-\infty}^{\infty}x\,\tau'(x)D(x)\,dx
=\int_0^\infty x\,\tau'(x)[D(-x)-D(x)]\,dx>0. \tag{26}
$$

The last sign holds because, for $x>0$ and $v>0$, the point $-x$ lies nearer to $-v/2$ than $x$ does. Raising the barrier slightly blocks more harmful electrons than useful ones.

The Zeeman energy is $|g|\mu_BB=2.04\times10^{-4}$ eV, or $7.88kT$, where $\mu_B$ is the Bohr magneton and $B$ the field. It raises the barrier for the other spin by this amount. At the same bias and gate setting, that spin adds 0.47 percent to the cooling by the first. The device is thus close to having one spin-resolved channel.

### From heat current to temperature

The island's lattice stays at $T_b=0.3$ K and returns heat to its electrons. For a clean bulk metal at low temperature, take the model law

$$
J_{\rm ph}=\Sigma\Omega\,(T_b^5-T^5), \tag{27}
$$

where $\Omega$ is the island volume and $\Sigma$ the electron-phonon constant. With $\Omega=0.01\ \mu\mathrm{m}^3=10^{-20}\ \mathrm{m}^3$ and the rough value $\Sigma=10^9\ \mathrm{W\,m^{-3}K^{-5}}$, the product is $10^{-11}\ \mathrm{W\,K^{-5}}$. For sound speeds of 1200 to 5000 m/s, typical phonon wavelengths at 0.3 K are about 70 to 280 nm, comparable to the island's size of about 215 nm. The bulk law is therefore only a rough estimate here.

For the ideal filter at its large-bias limit, balance the bound against equation (27). The root, found numerically, is $T=0.249$ K. There the cooling is $21.3\times(0.2492/0.3)^2\approx14.7$ fW, equal to the phonon load. For the rounded filter, with the bias and barrier held fixed and R kept at 0.3 K, the root is 0.259 K and the load is 12.7 fW. Rounding costs about 0.01 K in the final temperature.

These numbers describe a favourable design. The barrier is long; a rough curvature energy for an ordinary short GaAs point contact is 1 meV, about fifteen times the value used here. Its step would be about $6kT$ wide at 0.3 K, and at the bias used here it would heat the island wherever the barrier top is set. In the limit where $\tau$ is constant across all relevant energies, the symmetry of $D$ and $\int D\,dx=v$ give $j=-\tau v^2/2$: the island is heated by half the Joule power. To come close to the bound, a filter of this kind needs $\delta\ll kT$, which calls for a longer barrier, a lower one or a higher temperature. The last choice also requires a larger bias, so that $v$ stays large, and it increases the phonon load at a fixed fractional temperature drop, since equation (27) scales as the fifth power of temperature while the bound scales as the second.

The model keeps the barrier shape fixed under bias, although the bias energy is 0.125 of the barrier height. It also omits disorder, orbital effects of the field and the interaction between electrons inside the constriction. The last is not small for a barrier this long and low: 200 nm from the top, the one-dimensional density is about 0.04 electron per effective Bohr radius (10 nm in GaAs), and the Coulomb energy between neighbouring electrons, even when screened by a gate 100 nm away, is about $3kT$, as large as their local kinetic energy. The transmission (24) and the use of the bulk $g$ factor may then fail, and correlations beyond a mean field lie outside the proof of the bound. Two further omissions are serious. An isolated spherical island of this volume, in surroundings with an effective dielectric constant of 7 (about midway between vacuum and GaAs), would have a charging energy $e^2/2C$ of roughly 0.8 meV, about $30kT$, where $C$ is its capacitance. The value depends on the island's shape and surroundings, but it is far above $kT$, so the independent-electron estimate requires a return lead of low impedance that holds the island's potential steady. That lead must also carry very little heat: a single open spin channel of a normal wire, joining the island at 0.259 K to a conductor at 0.3 K, would bring in about 11 fW, nearly as much as the filter removes. An ordinary metal wire of low resistance has many such channels and would undo most of the cooling. The example therefore assumes an ideal return lead, which a real device would have to approximate, for instance with a superconductor that survives the 8 T field. The bound allows for a static change of barrier shape, but the computed 18.0 fW does not. The temperatures of 0.249 K and 0.259 K are results for the stated balance with that ideal lead, not predictions for a complete device, and any further heat load raises them.
